# How a Substituent Dipole Shifts the pKa of an Acid: a program that tests the result

```python
# Result under test: in a uniform medium, with the acid's other charges
# fixed and the lost proton taken far away, a rigid substituent dipole p at
# distance r from the acidic proton changes the acid's pKa by
#   shift = -e p cos(tilt) / (4 pi eps0 eps_r r^2 kB T ln 10).
# p points from the negative to the positive end; tilt is the angle between
# p and the line from dipole to proton; eps_r is the relative permittivity.
# The shift is pKa(substituted) - pKa(reference without a dipole).
# Internal units: energy eV, length nm, charge e, dipole e nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import gammaln

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
KB = const.k / const.e  # eV/K
DEBYE_SI = 1e-21 / const.c  # C m
DEBYE = DEBYE_SI / const.e * 1e9  # e nm

dipole_debye = 4.0
dipole = dipole_debye * DEBYE
distance = 0.5
permittivity = 3.0
temperature = 298.0
bake_temperature = 383.0


def proton_energy(r=distance, eps=permittivity, tilt=0.0):
    return COULOMB * dipole * np.cos(tilt) / (eps * r**2)


def pka_shift(energy, temp=temperature):
    return -energy / (KB * temp * np.log(10))


def coulomb_sum(charges, positions):
    total = 0.0
    for i in range(len(charges)):
        for j in range(i):
            gap = np.linalg.norm(positions[i] - positions[j])
            total += COULOMB * charges[i] * charges[j] / (permittivity * gap)
    return total


def exchange_energy(separation, tilt=0.0, acceptor_distance=None):
    """Substituent effect on proton loss, from all pair energies."""
    direction = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
    proton = distance * direction
    frame_charges = [-0.7, 0.4, -0.7]
    frame_positions = [proton + np.array(v) for v in
                       ([0.08, 0.05, 0.02], [0.15, -0.06, 0.08],
                        [0.22, 0.08, -0.03])]
    q = dipole / separation
    half = np.array([0.0, 0.0, separation / 2])

    def loss_energy(with_dipole):
        charges = list(frame_charges)
        positions = list(frame_positions)
        if with_dipole:
            charges += [q, -q]
            positions += [half, -half]
        before = coulomb_sum(charges + [1.0], positions + [proton])
        if acceptor_distance is None:
            after = coulomb_sum(charges, positions)
        else:
            after = coulomb_sum(charges + [1.0],
                                positions + [acceptor_distance * direction])
        return after - before

    return loss_energy(True) - loss_energy(False)


def poisson_dipole(eps_inside, eps_outside, cavity_radius):
    """r^2 times the l=1 potential at the proton, in units p/(4 pi eps0).

    The source is a small shell with surface charge proportional to cosine.
    Logarithmic finite volumes are used, with zero potential at both ends.
    """
    cells = 6000
    faces = np.exp(np.linspace(np.log(0.001), np.log(50.0), cells + 1))
    centres = np.sqrt(faces[1:] * faces[:-1])
    step = np.log(faces[1] / faces[0])
    eps = np.where(centres < cavity_radius, eps_inside, eps_outside)
    link = np.empty(cells + 1)
    link[1:-1] = faces[1:-1] * 2 * eps[1:] * eps[:-1]
    link[1:-1] /= (eps[1:] + eps[:-1]) * step
    link[0] = 2 * eps[0] * faces[0] / step
    link[-1] = 2 * eps[-1] * faces[-1] / step
    bands = np.zeros((3, cells))
    bands[0, 1:] = link[1:-1]
    bands[1] = -(link[1:] + link[:-1] + 2 * eps * np.diff(faces))
    bands[2, :-1] = link[1:-1]
    source = np.zeros(cells)
    shell = np.argmin(abs(centres - 0.05))
    source[shell] = -3 / centres[shell]
    potential = solve_banded((1, 1), bands, source)
    return np.interp(distance, centres, potential * centres**2)


energy = proton_energy()
thermal = KB * temperature
shift = pka_shift(energy)
ratio = np.exp(energy / thermal)

# Dipole law and cancellation of all other fixed charges, from pair sums.
tilt = np.radians(30.0)
for angle in (0.0, tilt, np.pi):
    explicit = exchange_energy(0.002, angle)
    assert np.isclose(explicit, -proton_energy(tilt=angle), rtol=1e-4)

# An acceptor farther out on the same side of the dipole, in line with the
# proton, keeps part of the substituent interaction.
acceptor_distance = 1.0
near_energy = energy * (1 - (distance / acceptor_distance)**2)
near_explicit = exchange_energy(0.002, 0.0, acceptor_distance)
assert np.isclose(near_explicit, -near_energy, rtol=1e-4)

# Finite charge separation on the axis.
separation = 0.2
finite_energy = -exchange_energy(separation)
finite_factor = 1 / (1 - separation**2 / (4 * distance**2))
assert np.isclose(finite_energy / energy, finite_factor, rtol=1e-9)

# Uniform screening and cavity enhancement, from Poisson's equation.
uniform = poisson_dipole(permittivity, permittivity, 0.2)
assert np.isclose(uniform, 1 / permittivity, rtol=1e-3)
cavity_factor = 3 * permittivity / (2 * permittivity + 1)
cavity_numeric = poisson_dipole(1.0, permittivity, 0.2) * permittivity
assert np.isclose(cavity_numeric, cavity_factor, rtol=1e-3)

# Count arrangements of N protons on N substituted and N reference acids.
# The energy per lost proton comes from explicit charges, not the dipole law.
population = 200000
lost = np.arange(population + 1)
log_choices = (gammaln(population + 1) - gammaln(lost + 1)
               - gammaln(population - lost + 1))
log_weight = 2 * log_choices - lost * exchange_energy(0.002) / thermal
weight = np.exp(log_weight - log_weight.max())
mean_lost = np.sum(lost * weight) / np.sum(weight)
counted_shift = -2 * np.log10(mean_lost / (population - mean_lost))
# Finite population and finite dipole length limit this comparison.
assert abs(counted_shift - shift) < 2e-4
assert abs(abs(shift) - 2.7) < 0.05

# Polarizable substituent near the unit charge of the anion, relative to an
# unpolarizable one. The medium that the substituent displaces is ignored,
# and so is the field of the acid before it loses its proton.
polarizability_volume = 0.003
field = COULOMB / (permittivity * distance**2)  # V/nm
induced_energy = (COULOMB * polarizability_volume
                  / (2 * permittivity**2 * distance**4))
minimum = minimize_scalar(
    lambda m: COULOMB * m**2 / (2 * polarizability_volume) - m * field,
    bounds=(0.0, 0.1), method="bounded", options={"xatol": 1e-10})
assert np.isclose(-minimum.fun, induced_energy, rtol=1e-6)

# Orientational response of a matrix dipole relative to linear response.
matrix_debye = 1.5
argument = matrix_debye * DEBYE * field / thermal
norm = quad(lambda c: np.exp(argument * c), -1, 1)[0]
mean_cosine = quad(lambda c: c * np.exp(argument * c), -1, 1)[0] / norm
response = mean_cosine / (argument / 3)
assert np.isclose(mean_cosine, 1 / np.tanh(argument) - 1 / argument)

print("INPUTS")
print(f"substituent dipole: {dipole_debye:.1f} D")
print(f"one debye: {DEBYE_SI:.5e} C m")
print(f"dipole in atomic-charge units: {dipole:.5f} e nm")
print(f"Coulomb constant e^2/(4 pi eps0): {COULOMB:.5f} eV nm")
print(f"distance: {distance:.2f} nm")
print(f"relative permittivity: {permittivity:.1f}")
print(f"temperature: {temperature:.0f} K")
print("MAIN RESULT, positive end facing proton")
print(f"proton energy U: {energy:.4f} eV")
print(f"U converted: {energy*const.e*const.N_A/1000:.2f} kJ/mol")
print(f"thermal energy kB T: {thermal:.5f} eV")
print(f"U/(kB T): {energy/thermal:.3f}")
print(f"kB T ln 10: {thermal*np.log(10):.5f} eV")
print(f"acidity-constant ratio: {ratio:.0f}")
print(f"pKa shift: {shift:+.3f}")
print(f"pKa shift, dipole reversed: {pka_shift(-energy):+.3f}")
print("CHECKS")
print(f"exchange energy, explicit charges: {exchange_energy(0.002):.5f} eV")
print(f"pKa shift from counting: {counted_shift:+.4f}")
print(f"Poisson screening factor: {uniform:.5f}")
print(f"Poisson cavity factor: {cavity_numeric:.4f}")
print("SENSITIVITY AND NEGLECTED EFFECTS")
print(f"cavity factor formula: {cavity_factor:.4f}")
print(f"shift with cavity: {pka_shift(energy*cavity_factor):+.2f}")
for eps in (2.0, 4.0):
    print(f"shift at permittivity {eps:.0f}: "
          f"{pka_shift(proton_energy(eps=eps)):+.2f}")
for r in (0.45, 0.55):
    print(f"shift at distance {r:.2f} nm: "
          f"{pka_shift(proton_energy(r=r)):+.2f}")
print(f"near acceptor distance: {acceptor_distance:.1f} nm")
print(f"shift with near acceptor: {pka_shift(near_energy):+.2f}")
print(f"finite dipole length: {separation:.1f} nm")
print(f"finite-length factor: {finite_factor:.4f}")
print(f"shift with finite length: {pka_shift(finite_energy):+.2f}")
print(f"tilt angle: {np.degrees(tilt):.0f} degrees")
print(f"shift with tilt: {pka_shift(proton_energy(tilt=tilt)):+.2f}")
print(f"rough bake temperature: {bake_temperature:.0f} K")
print(f"shift at bake: {pka_shift(energy, bake_temperature):+.2f}")
print(f"rough polarizability volume: {polarizability_volume:.3f} nm^3")
print(f"anion polarization energy: {induced_energy:.5f} eV")
print(f"extra shift, polarization: {pka_shift(induced_energy):+.3f}")
print(f"unit-charge field at dipole: {field*10:.1f} MV/cm")
print(f"rough matrix dipole: {matrix_debye:.1f} D")
print(f"matrix dipole energy/(kB T): {argument:.2f}")
print(f"orientational response / linear: {response:.2f}")
print("all tests passed")
```

It prints:

```
INPUTS
substituent dipole: 4.0 D
one debye: 3.33564e-30 C m
dipole in atomic-charge units: 0.08328 e nm
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
distance: 0.50 nm
relative permittivity: 3.0
temperature: 298 K
MAIN RESULT, positive end facing proton
proton energy U: 0.1599 eV
U converted: 15.43 kJ/mol
thermal energy kB T: 0.02568 eV
U/(kB T): 6.226
kB T ln 10: 0.05913 eV
acidity-constant ratio: 506
pKa shift: -2.704
pKa shift, dipole reversed: +2.704
CHECKS
exchange energy, explicit charges: -0.15989 eV
pKa shift from counting: -2.7041
Poisson screening factor: 0.33333
Poisson cavity factor: 1.2857
SENSITIVITY AND NEGLECTED EFFECTS
cavity factor formula: 1.2857
shift with cavity: -3.48
shift at permittivity 2: -4.06
shift at permittivity 4: -2.03
shift at distance 0.45 nm: -3.34
shift at distance 0.55 nm: -2.23
near acceptor distance: 1.0 nm
shift with near acceptor: -2.03
finite dipole length: 0.2 nm
finite-length factor: 1.0417
shift with finite length: -2.82
tilt angle: 30 degrees
shift with tilt: -2.34
rough bake temperature: 383 K
shift at bake: -2.10
rough polarizability volume: 0.003 nm^3
anion polarization energy: 0.00384 eV
extra shift, polarization: -0.065
unit-charge field at dipole: 19.2 MV/cm
rough matrix dipole: 1.5 D
matrix dipole energy/(kB T): 2.33
orientational response / linear: 0.76
all tests passed
```
